# Why three-phonon coalescence and decay balance mode by mode in equilibrium: test program

```python
"""
Result under test: for phonons with E1 + E2 = E3 in thermal equilibrium,
    n1*n2*(1+n3) = (1+n1)*(1+n2)*n3,   n = 1/(exp(E/kT)-1),
so coalescence 1+2 -> 3 and decay 3 -> 1+2 have equal rates, and the
net three-phonon rate of change of every mode is zero.
E: phonon energy (eV), T: temperature (K), n: mean occupation,
N: number of quanta in a state, W: common rate constant (1/ps).
Rates are found from explicit sums over number states and compared with
the Bose formulas. A ladder of eight modes tests many triads together.
"""
import math
import numpy as np
import sympy as sp
from scipy.constants import k as k_joule, e as e_charge, hbar
from scipy.integrate import solve_ivp
from scipy.optimize import brentq
from scipy.special import eval_hermite

KB = k_joule / e_charge
E = np.array([0.024, 0.040, 0.064])
W = 0.1
TEMPS = [100.0, 300.0, 400.0, 600.0]


def bose(energy, temp):
    return 1.0 / np.expm1(energy / (KB * temp))


# Symbolic identities; a, b, c, d stand for exp(E/kT) of each mode.
a, b, c, d = sp.symbols("a b c d", positive=True)


def occ(y):
    return 1 / (y - 1)


coal_s = occ(a) * occ(b) * (1 + occ(c))
dec_s = (1 + occ(a)) * (1 + occ(b)) * occ(c)
assert sp.simplify(coal_s / dec_s - c / (a * b)) == 0
assert sp.simplify((coal_s - dec_s).subs(c, a * b)) == 0
# Four-phonon processes: 1+2+3 <-> 4 and 1+2 <-> 3+4.
merge = (occ(a) * occ(b) * occ(c) * (1 + occ(d))
         - (1 + occ(a)) * (1 + occ(b)) * (1 + occ(c)) * occ(d))
assert sp.simplify(merge.subs(d, a * b * c)) == 0
swap = (occ(a) * occ(b) * (1 + occ(c)) * (1 + occ(d))
        - (1 + occ(a)) * (1 + occ(b)) * occ(c) * occ(d))
assert sp.simplify(swap.subs(d, a * b / c)) == 0

# Ladder elements checked by quadrature over oscillator wavefunctions.
nodes, weights = np.polynomial.hermite.hermgauss(40)


def hermite_state(n):
    norm = math.sqrt(2.0**n * math.factorial(n) * math.sqrt(math.pi))
    return eval_hermite(n, nodes) / norm


for n in range(8):
    element = np.sum(weights * hermite_state(n + 1)
                     * math.sqrt(2) * nodes * hermite_state(n))
    assert abs(element**2 - (n + 1)) < 1e-10

# Displacement operator (a + a^dagger) in a truncated number basis.
M = 100
lower = np.diag(np.sqrt(np.arange(1.0, M + 1)), 1)
disp = lower + lower.T
N = np.arange(M)
up = disp[N + 1, N]**2
down = np.zeros(M)
down[1:] = disp[N[1:] - 1, N[1:]]**2


def number_state_rates(energies, temps):
    """Weighted squared matrix elements for every initial state."""
    x = np.asarray(energies) / (KB * np.asarray(temps))
    prob = np.exp(-(x[0] * N[:, None, None] + x[1] * N[None, :, None]
                    + x[2] * N[None, None, :]))
    prob /= prob.sum()
    coal = prob * (down[:, None, None] * down[None, :, None]
                   * up[None, None, :])
    dec = prob * (up[:, None, None] * up[None, :, None]
                  * down[None, None, :])
    return coal, dec


print("Phonon energies E1, E2, E3 (eV): %.3f %.3f %.3f" % tuple(E))
print("Rate constant W (1/ps): %.2f" % W)
disp2 = disp @ disp
for T in TEMPS:
    n1, n2, n3 = bose(E, T)
    coal, dec = number_state_rates(E, [T] * 3)
    # Each microscopic transition against its own reverse.
    assert np.allclose(coal[1:, 1:, :-1], dec[:-1, :-1, 1:],
                       rtol=1e-10, atol=1e-30)
    rc, rd = coal.sum(), dec.sum()
    assert abs(rc / (n1 * n2 * (1 + n3)) - 1) < 1e-10
    assert abs(rd / ((1 + n1) * (1 + n2) * n3) - 1) < 1e-10
    assert abs(rc / rd - 1) < 1e-10
    print("T = %.0f K: kT = %.5f eV; n1, n2, n3 = %.6f %.6f %.6f"
          % (T, KB * T, n1, n2, n3))
    print("   coalescence, decay rate (1/ps): %.6e %.6e"
          % (W * rc, W * rd))
    if T == 300.0:
        rate300 = W * rc
    # Two quanta taken from, or put into, one and the same mode.
    half = E[2] / 2
    p = np.exp(-half * N / (KB * T))
    p /= p.sum()
    s = N[:-1]
    pair_up = np.sum(p[s] * disp2[s + 2, s]**2)
    s = N[2:]
    pair_down = np.sum(p[s] * disp2[s - 2, s]**2)
    nh = bose(half, T)
    assert abs(pair_up / (2 * (1 + nh)**2) - 1) < 1e-10
    assert abs(pair_down / (2 * nh**2) - 1) < 1e-10
    assert abs(pair_down * (1 + n3) / (pair_up * n3) - 1) < 1e-10
print("300 K rate times hbar (eV): %.4e"
      % (rate300 * 1e12 * hbar / e_charge))

# Displace one mode from equilibrium: relaxation factors.
T0, DT = 300.0, 10.0
n1, n2, n3 = bose(E, T0)
coal, dec = number_state_rates(E, [T0, T0, T0 + DT])
net3 = dec.sum() - coal.sum()
dn3 = bose(E[2], T0 + DT) - n3
assert abs(net3 / ((1 + n1 + n2) * dn3) - 1) < 1e-8
hot_fraction = net3 / coal.sum()
coal, dec = number_state_rates(E, [T0 + DT, T0, T0])
net1 = coal.sum() - dec.sum()
dn1 = bose(E[0], T0 + DT) - n1
assert abs(net1 / ((n2 - n3) * dn1) - 1) < 1e-8
print("Initial relaxation rate at 300 K, mode 3 alone displaced (1/ps): %.5f"
      % (W * net3 / dn3))
print("Initial relaxation rate at 300 K, mode 1 alone displaced (1/ps): %.5f"
      % (W * net1 / dn1))

# Equipartition occupations do not balance in the full quantum rates,
# which keep the spontaneous term; in purely classical rates they do.
m1, m2, m3 = KB * T0 / E
coal_cl = m1 * m2 * (1 + m3)
dec_cl = (1 + m1) * (1 + m2) * m3
assert abs((dec_cl - coal_cl) / m3 - 1) < 1e-10
print("Equipartition at 300 K: coalescence, decay (1/ps): %.5f %.5f"
      % (W * coal_cl, W * dec_cl))
print("Equipartition at 300 K: coalescence/decay ratio: %.4f"
      % (coal_cl / dec_cl))

# Eight equally spaced modes with every exactly conserving triad.
STEP = 0.008
ladder = STEP * np.arange(1, 9)
rng = np.random.default_rng(4)
triads = [(i, j, i + j + 1, rng.uniform(0.05, 0.15))
          for i in range(8) for j in range(i, 8) if i + j + 1 < 8]


def flows(occupation):
    """Net rate of change and gross traffic of each mode (1/ps)."""
    net, gross = np.zeros(8), np.zeros(8)
    for i, j, m, w in triads:
        ni, nj, nm = occupation[i], occupation[j], occupation[m]
        decay = w * (1 + ni) * (1 + nj) * nm
        merge_rate = w * ni * nj * (1 + nm)
        for mode, sign in ((i, 1), (j, 1), (m, -1)):
            net[mode] += sign * (decay - merge_rate)
            gross[mode] += decay + merge_rate
    return net, gross


print("Ladder spacing (eV): %.3f; modes: %d; triads: %d"
      % (STEP, len(ladder), len(triads)))
for T in TEMPS:
    net, gross = flows(bose(ladder, T))
    worst = np.max(np.abs(net) / gross)
    assert worst < 1e-12
    print("Ladder at %.0f K: largest |net|/gross of any mode: %.1e"
          % (T, worst))
net, gross = flows(KB * T0 / ladder)
assert np.max(np.abs(net) / gross) > 1e-2

# Hot top mode: relaxation towards a common temperature.
T_HOT, T_END = 600.0, 2000.0
start = bose(ladder, T0)
start[-1] = bose(ladder[-1], T_HOT)
energy = ladder @ start
T_common = brentq(lambda t: ladder @ bose(ladder, t) - energy,
                  200.0, 700.0, xtol=1e-11)
run = solve_ivp(lambda t, y: flows(y)[0], (0, T_END), start,
                method="LSODA", rtol=1e-10, atol=1e-12)
assert run.success
final = run.y[:, -1]
assert np.max(np.abs(final / bose(ladder, T_common) - 1)) < 1e-6
mode_temps = ladder / (KB * np.log1p(1 / final))
print("Ladder start: top mode %.0f K, others %.0f K; run time %.0f ps"
      % (T_HOT, T0, T_END))
print("Common temperature from energy conservation (K): %.3f" % T_common)
print("Lowest, highest mode temperature after the run (K): %.3f %.3f"
      % (mode_temps.min(), mode_temps.max()))

# Size of effects outside the ideal statement.
MISMATCH = 0.0005
print("Energy mismatch E1+E2-E3 of a smeared triad (eV): %.4f" % MISMATCH)
for T in TEMPS:
    shifted = [E[0], E[1], E[0] + E[1] - MISMATCH]
    coal, dec = number_state_rates(shifted, [T] * 3)
    ratio = coal.sum() / dec.sum()
    assert abs(ratio - math.exp(-MISMATCH / (KB * T))) < 1e-10
    print("   false imbalance 1 - coalescence/decay at %.0f K: %.3f %%"
          % (T, 100 * (1 - ratio)))
print("Mode 3 hotter by %.0f K at 300 K: net decay/coalescence: %.2f %%"
      % (DT, 100 * hot_fraction))
SOFT = 0.01
coal, dec = number_state_rates(E * (1 - SOFT), [T0] * 3)
assert abs(coal.sum() / dec.sum() - 1) < 1e-10
print("All energies softened by %.0f %%: traffic at 300 K changes: %.2f %%"
      % (100 * SOFT, 100 * (W * coal.sum() / rate300 - 1)))

print("ALL CHECKS PASSED")
```

It prints:

```
Phonon energies E1, E2, E3 (eV): 0.024 0.040 0.064
Rate constant W (1/ps): 0.10
T = 100 K: kT = 0.00862 eV; n1, n2, n3 = 0.065784 0.009734 0.000595
   coalescence, decay rate (1/ps): 6.407326e-05 6.407326e-05
T = 300 K: kT = 0.02585 eV; n1, n2, n3 = 0.653441 0.270371 0.091834
   coalescence, decay rate (1/ps): 1.928960e-02 1.928960e-02
T = 400 K: kT = 0.03447 eV; n1, n2, n3 = 0.993781 0.456335 0.185092
   coalescence, decay rate (1/ps): 5.374353e-02 5.374353e-02
T = 600 K: kT = 0.05170 eV; n1, n2, n3 = 1.692877 0.856435 0.408485
   coalescence, decay rate (1/ps): 2.042077e-01 2.042077e-01
300 K rate times hbar (eV): 1.2697e-05
Initial relaxation rate at 300 K, mode 3 alone displaced (1/ps): 0.19238
Initial relaxation rate at 300 K, mode 1 alone displaced (1/ps): 0.01785
Equipartition at 300 K: coalescence, decay (1/ps): 0.09774 0.13813
Equipartition at 300 K: coalescence/decay ratio: 0.7076
Ladder spacing (eV): 0.008; modes: 8; triads: 16
Ladder at 100 K: largest |net|/gross of any mode: 2.3e-16
Ladder at 300 K: largest |net|/gross of any mode: 2.5e-16
Ladder at 400 K: largest |net|/gross of any mode: 1.5e-16
Ladder at 600 K: largest |net|/gross of any mode: 6.1e-17
Ladder start: top mode 600 K, others 300 K; run time 2000 ps
Common temperature from energy conservation (K): 334.733
Lowest, highest mode temperature after the run (K): 334.733 334.733
Energy mismatch E1+E2-E3 of a smeared triad (eV): 0.0005
   false imbalance 1 - coalescence/decay at 100 K: 5.637 %
   false imbalance 1 - coalescence/decay at 300 K: 1.916 %
   false imbalance 1 - coalescence/decay at 400 K: 1.440 %
   false imbalance 1 - coalescence/decay at 600 K: 0.962 %
Mode 3 hotter by 10 K at 300 K: net decay/coalescence: 8.31 %
All energies softened by 1 %: traffic at 300 K changes: 3.81 %
ALL CHECKS PASSED
```
